# Coincidence angles and the g-factor of a tilted two-dimensional gas: a numerical check

```python
"""Coincidence angles of a two-dimensional electron gas in a tilted field.

Result under test: Zeeman splitting = r * cyclotron energy (r integer) at
    cos(theta_r) = |g| m / (2 r),   hence   |g| = 2 r cos(theta_r) / m.
theta: angle between field and layer normal; m: mass in electron masses;
u = 1/cos(theta); x = |g| m u / 2 = Zeeman splitting / cyclotron energy.
Energies in meV, lengths in nm, fields in T unless stated otherwise.
The synthetic data come from an explicit sum over broadened levels.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtr, eval_laguerre

# Rough parameters in the regime of an InSb quantum well
mass, g_true = 0.02, 35.0
density = 2.0e15            # m^-2
width = 20.0                # well width, nm
gamma = 0.9                 # Gaussian level broadening, meV
b_perp = 0.5                # reference perpendicular field, T
noise_rms = 0.03            # noise of one reading of the relative signal
rashba = 5.0                # meV nm
eps_r = 17.0                # dielectric constant
band_gap = 240.0            # meV

hbar, e, m_e = const.hbar, const.e, const.m_e
mu_b = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
cyc_per_tesla = hbar / (mass * m_e) * 1e3
kin = hbar**2 / (2 * mass * m_e) / e * 1e21      # hbar^2/2m, meV nm^2
e_fermi = np.pi * hbar**2 * density / (mass * m_e) / e * 1e3
hw = cyc_per_tesla * b_perp
length = np.sqrt(hbar / (e * b_perp)) * 1e9
k_fermi = np.sqrt(2 * np.pi * density) * 1e-9
deg = np.degrees


def zeeman(theta, g_perp=g_true, g_par=g_true):
    """Spin splitting from the 2x2 spin matrix at fixed perpendicular field."""
    bz, bx = b_perp, b_perp * np.tan(theta)
    spin = 0.5 * mu_b * np.array([[g_perp * bz, g_par * bx],
                                  [g_par * bx, -g_perp * bz]])
    low, high = np.linalg.eigvalsh(spin)
    return high - low


# --- coincidence angles from a real-space Landau ladder ---
grid = np.linspace(-10 * length, 10 * length, 4001)
step = grid[1] - grid[0]
potential = hw**2 * grid**2 / (4 * kin)
ladder = eigh_tridiagonal(potential + 2 * kin / step**2,
                          np.full(grid.size - 1, -kin / step**2),
                          select="i", select_range=(0, 11))[0]
orders = np.array([1, 2, 3])
theta_formula = np.arccos(g_true * mass / (2 * orders))
open_gaps = {}
for r, formula in zip(orders, theta_formula):
    found = brentq(lambda t: zeeman(t) - (ladder[7 + r] - ladder[7]), 0.1, 1.54)
    assert abs(deg(found - formula)) < 0.01
    split = zeeman(found)
    levels = np.sort(np.concatenate([ladder - split / 2, ladder + split / 2]))
    open_gaps[r] = [nu for nu in range(1, 13)
                    if levels[nu] - levels[nu - 1] > 0.5 * hw]
    assert open_gaps[r] == [nu for nu in range(1, 13)
                            if nu < r or (nu - r) % 2 == 0]

# --- harmonic series of the density of states against the level sum ---
numbers = np.arange(60)
for x in (0.35, 0.8, 1.3, 2.0):
    for mu in (23.0, 23.9, 25.1):
        direct = 0.0
        for s in (-1, 1):
            z = (mu - hw * (numbers + 0.5 + s * x / 2)) / gamma
            direct += np.sum(np.exp(-z**2 / 2))
        direct *= hw / (2 * gamma * np.sqrt(2 * np.pi))
        p = np.arange(1, 12)
        series = 1 + 2 * np.sum((-1.0)**p
                                * np.exp(-2 * (np.pi * p * gamma / hw)**2)
                                * np.cos(2 * np.pi * p * mu / hw)
                                * np.cos(np.pi * p * x))
        assert abs(direct - series) < 1e-7

# --- synthetic sweeps at fixed density ---
du = 0.05
u = np.arange(1.0, 9.5 + du / 2, du)
frequency = density * const.h / (2 * e)          # oscillation frequency, T
window = np.arange(160) / 160 - 0.5
inverse_b = 1 / b_perp + 4 * window / frequency
sweep_b = 1 / inverse_b
omega = cyc_per_tesla * sweep_b
n_level = np.arange(24)
orbital = omega[None, :, None] * (n_level + 0.5)
half_split = (0.5 * g_true * mu_b * u[:, None] * sweep_b)[:, :, None]
energy = np.concatenate([orbital - half_split, orbital + half_split], axis=2)
filling = density * const.h / (e * sweep_b)
low = np.full((u.size, sweep_b.size), e_fermi - 6)
high = low + 12
for _ in range(30):
    mid = (low + high) / 2
    count = ndtr((mid[:, :, None] - energy) / gamma).sum(axis=2)
    low = np.where(count < filling, mid, low)
    high = np.where(count < filling, high, mid)
mu_found = (low + high) / 2
assert np.max(np.abs(mu_found - e_fermi)) < 5.9
dos = np.exp(-((mu_found[:, :, None] - energy) / gamma)**2 / 2).sum(axis=2)
dos *= omega / (2 * gamma * np.sqrt(2 * np.pi))
clean_signal = dos**2 - 1
hann = 1 + np.cos(2 * np.pi * window)
projector = -2 * hann * np.cos(2 * np.pi * frequency * inverse_b) / hann.sum()


def landmarks(amplitude):
    """Positions in u of the zeros and of the interior extrema."""
    flips = np.nonzero(amplitude[1:] * amplitude[:-1] < 0)[0]
    zeros = u[flips] - du * amplitude[flips] / (amplitude[flips + 1]
                                               - amplitude[flips])
    peaks, heights = [], []
    for piece in np.split(np.arange(u.size), flips + 1):
        top = piece[np.argmax(np.abs(amplitude[piece]))]
        if piece.size < 10 or top < 12 or top > u.size - 12:
            continue
        centre = u[top]
        for _ in range(6):
            near = np.abs(u - centre) < 0.6
            a2, a1, a0 = np.polyfit(u[near] - centre, amplitude[near], 2)
            centre -= a1 / (2 * a2)
        peaks.append(centre)
        heights.append(a0)
    return zeros, np.array(peaks), np.array(heights)


def g_from(labels, positions):
    return 2 * np.sum(labels**2) / (mass * np.sum(labels * positions))


clean_peaks = landmarks(clean_signal @ projector)[1]
assert clean_peaks.size == 3
g_clean = g_from(orders, clean_peaks)
assert abs(g_clean / g_true - 1) < 0.003

rng = np.random.default_rng(12)
g_draws = []
for draw in range(200):
    data = clean_signal + noise_rms * rng.standard_normal(clean_signal.shape)
    result = landmarks(data @ projector)
    assert result[1].size == 3
    g_draws.append(g_from(orders, result[1]))
    if draw == 0:
        zeros, peaks, heights = result
g_fit, g_error = g_draws[0], np.std(g_draws, ddof=1)
assert abs(g_fit / g_true - 1) < 0.005
assert zeros.size == 3
g_zeros = g_from(orders - 0.5, zeros)
assert abs(g_zeros / g_true - 1) < 0.01
assert heights[0] < 0 < heights[1] and heights[2] < 0
misfit = []
for start in (1, 2, 3):
    labels = np.arange(start, start + 3)
    slope = np.sum(labels * peaks) / np.sum(labels**2)
    misfit.append(np.sqrt(np.mean((peaks - slope * labels)**2)))
assert misfit[0] < 0.1 * min(misfit[1:])

# --- tilt error ---
tilt = np.radians(0.1)
tilt_error = np.cos(theta_formula + tilt) / np.cos(theta_formula) - 1
assert np.allclose(tilt_error, -np.tan(theta_formula) * tilt, rtol=0.01)

# --- anisotropic g: perpendicular component 10 percent larger ---
aniso = np.array([brentq(lambda t: zeeman(t, 1.1 * g_true) - r * hw, 0.1, 1.54)
                  for r in (1, 3)])
g_aniso = 2 * np.array([1, 3]) * np.cos(aniso) / mass
squares = np.linalg.solve(np.column_stack([np.ones(2), np.tan(aniso)**2]),
                          (2 * np.array([1, 3]) / mass)**2)
assert np.allclose(np.sqrt(squares), [1.1 * g_true, g_true], rtol=1e-6)

# --- finite thickness: parabola with an infinite square well's first spacing ---
w0 = 3 * np.pi**2 * kin / width**2
assert w0 > e_fermi


def lower_mode(theta):
    total = w0**2 + hw**2 / np.cos(theta)**2
    return np.sqrt((total - np.sqrt(total**2 - 4 * w0**2 * hw**2)) / 2)


size = 16
ladder_op = np.diag(np.sqrt(np.arange(1.0, size)), 1)
position = ladder_op + ladder_op.T
one, num = np.eye(size), np.diag(np.arange(size) + 0.5)
w_par = hw * np.tan(theta_formula[2])
x_op, z_op = position / np.sqrt(2 * hw), position / np.sqrt(2 * w0)
well = (hw * np.kron(num, one) + w0 * np.kron(one, num)
        - hw * w_par * np.kron(x_op, z_op)
        + 0.5 * w_par**2 * np.kron(one, z_op @ z_op))
well_levels = np.linalg.eigvalsh(well)
assert abs((well_levels[1] - well_levels[0]) / lower_mode(theta_formula[2])
           - 1) < 1e-5
thick = np.array([brentq(lambda t: zeeman(t) - r * lower_mode(t), 0.8, 1.54)
                  for r in orders])
g_thick = 2 * orders * np.cos(thick) / mass
assert np.all(g_thick > g_true)

# --- Rashba coupling at the first coincidence, negative g ---
dim = 40
a = np.diag(np.sqrt(np.arange(1.0, dim)), 1).astype(complex)
kx = (a + a.conj().T) / (np.sqrt(2) * length)
ky = 1j * (a - a.conj().T) / (np.sqrt(2) * length)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
n_cross = 7


def pair_gap(theta, alpha):
    field = b_perp * (sz + np.tan(theta) * sx)
    h = (np.kron(hw * np.diag(np.arange(dim) + 0.5), np.eye(2))
         - 0.5 * g_true * mu_b * np.kron(np.eye(dim), field)
         + alpha * (np.kron(ky, sx) - np.kron(kx, sy)))
    levels = np.linalg.eigvalsh(h)
    return levels[2 * n_cross + 2] - levels[2 * n_cross + 1]


def closest(alpha):
    return minimize_scalar(pair_gap, bounds=np.radians([62, 76]), args=(alpha,),
                           method="bounded", options={"xatol": 1e-8})


weak = closest(rashba / 10)
first_order = (2 * np.sqrt(2) * rashba / 10 * np.sqrt(n_cross + 1) / length
               * np.sin(weak.x / 2)**2)
assert abs(weak.fun / first_order - 1) < 0.03
strong = closest(rashba)

# --- screened exchange energy of one spin-polarized level ---
coulomb = e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e12


def exchange(n, screening):
    def integrand(y):
        t = y * y / 2
        return (y / (y + screening * length) * np.exp(-t)
                * eval_laguerre(n, t)**2)
    return coulomb / length * quad(integrand, 0, 14, limit=300)[0]


assert abs(exchange(0, 0.0) * length / coulomb - np.sqrt(np.pi / 2)) < 1e-7
exchange_size = exchange(n_cross, coulomb / kin)

# --- nonparabolic band: edge mass that gives the chosen mass at k_fermi ---
# The confinement energy is left out; including it lowers the edge mass further.
def kane_energy(k, edge):
    return band_gap / 2 * (np.sqrt(1 + 4 * kin * mass / edge * k**2
                                   / band_gap) - 1)


def kane_mass(edge):
    dk = 1e-4 * k_fermi
    slope = (kane_energy(k_fermi + dk, edge)
             - kane_energy(k_fermi - dk, edge)) / (2 * dk)
    return 2 * kin * mass * k_fermi / slope


edge_mass = brentq(lambda q: kane_mass(q) - mass, 0.008, 0.02)
kane_fermi = kane_energy(k_fermi, edge_mass)
assert abs(mass / edge_mass - 1 - 2 * kane_fermi / band_gap) < 1e-5

# --- thermal damping of the first harmonic ---
def thermal(temperature):
    arg = 2 * np.pi**2 * const.k * temperature / e * 1e3 / hw
    return arg / np.sinh(arg)


kt = const.k * 1.5 / e * 1e3
average = quad(lambda y: np.cos(2 * np.pi * kt * y / hw)
               / (4 * np.cosh(y / 2)**2), -40, 40, limit=200)[0]
assert abs(average - thermal(1.5)) < 1e-7

print(f"mass {mass} m_e, hidden |g| {g_true}, |g|m/2 = {g_true*mass/2:.3f}")
print(f"density {density*1e-4:.2e} cm^-2, well width {width} nm")
print(f"broadening {gamma} meV, noise per reading {noise_rms}")
print(f"Fermi energy (parabolic) {e_fermi:.2f} meV")
print(f"reference B_perp {b_perp} T: cyclotron energy {hw:.3f} meV")
print(f"magnetic length {length:.2f} nm, filling {density*const.h/e/b_perp:.2f}")
print(f"sweep of B_perp {sweep_b.min():.3f} to {sweep_b.max():.3f} T")
print(f"oscillation frequency {frequency:.3f} T")
print(f"tilts: {u.size}, up to {deg(np.arccos(1/u[-1])):.2f} deg")
for i, r in enumerate(orders):
    print(f"r={r}: predicted angle {deg(theta_formula[i]):.3f} deg, "
          f"total field {b_perp/np.cos(theta_formula[i]):.3f} T")
    print(f"  open gaps up to filling 12: {open_gaps[r]}")
    print(f"  data: u {peaks[i]:.4f}, angle {deg(np.arccos(1/peaks[i])):.3f} deg,"
          f" amplitude {heights[i]:.3f}")
    print(f"  |g| from this coincidence alone {2*r/(mass*peaks[i]):.3f}")
print("zeros of data at u:", np.round(zeros, 4))
print("rms misfit in u, first label 1, 2, 3:", np.round(misfit, 4))
print(f"|g| from three coincidences {g_fit:.3f} +- {g_error:.3f} (noise)")
print(f"|g| from noiseless data {g_clean:.3f}")
print(f"|g| from the three zeros {g_zeros:.3f}")
print("change of |g| for +0.1 deg tilt error, r=1,2,3 (%):",
      np.round(100 * tilt_error, 2))
print("apparent |g|, g_perp 10% larger, r=1,3:", np.round(g_aniso, 3))
print(f"first subband spacing (infinite walls) {w0:.1f} meV")
print("angles with finite thickness, r=1,2,3 (deg):", np.round(deg(thick), 3))
print("apparent |g| with finite thickness:", np.round(g_thick, 3))
print(f"Rashba {rashba} meV nm: r=1 gap {strong.fun:.3f} meV "
      f"at {deg(strong.x):.3f} deg")
print(f"apparent |g| with Rashba, r=1: {2*np.cos(strong.x)/mass:.3f}")
print(f"dielectric constant {eps_r}: screened exchange {exchange_size:.3f} meV")
print(f"exchange / cyclotron energy {exchange_size/hw:.3f}")
print(f"band gap {band_gap} meV: band-edge mass (no confinement) {edge_mass:.5f} m_e")
print(f"Fermi energy (nonparabolic) {kane_fermi:.2f} meV")
print(f"|g| if band-edge mass were used {g_fit*mass/edge_mass:.2f}")
print(f"thermal factor at 1.5 K {thermal(1.5):.3f}, at 77 K {thermal(77):.1e}")
print("all assertions hold")
```

Output:

```
mass 0.02 m_e, hidden |g| 35.0, |g|m/2 = 0.350
density 2.00e+11 cm^-2, well width 20.0 nm
broadening 0.9 meV, noise per reading 0.03
Fermi energy (parabolic) 23.94 meV
reference B_perp 0.5 T: cyclotron energy 2.894 meV
magnetic length 36.28 nm, filling 16.54
sweep of B_perp 0.404 to 0.659 T
oscillation frequency 4.136 T
tilts: 171, up to 83.96 deg
r=1: predicted angle 69.513 deg, total field 1.429 T
  open gaps up to filling 12: [1, 3, 5, 7, 9, 11]
  data: u 2.8527, angle 69.479 deg, amplitude -0.612
  |g| from this coincidence alone 35.054
r=2: predicted angle 79.921 deg, total field 2.857 T
  open gaps up to filling 12: [1, 2, 4, 6, 8, 10, 12]
  data: u 5.7093, angle 79.912 deg, amplitude 0.607
  |g| from this coincidence alone 35.031
r=3: predicted angle 83.300 deg, total field 4.286 T
  open gaps up to filling 12: [1, 2, 3, 5, 7, 9, 11]
  data: u 8.5691, angle 83.298 deg, amplitude -0.611
  |g| from this coincidence alone 35.010
zeros of data at u: [1.4246 4.2804 7.1438]
rms misfit in u, first label 1, 2, 3: [0.0024 0.7522 1.1445]
|g| from three coincidences 35.019 +- 0.011 (noise)
|g| from noiseless data 35.000
|g| from the three zeros 35.011
change of |g| for +0.1 deg tilt error, r=1,2,3 (%): [-0.47 -0.98 -1.49]
apparent |g|, g_perp 10% larger, r=1,3: [35.459 35.05 ]
first subband spacing (infinite walls) 141.0 meV
angles with finite thickness, r=1,2,3 (deg): [69.481 79.855 83.201]
apparent |g| with finite thickness: [35.053 35.23  35.515]
Rashba 5.0 meV nm: r=1 gap 0.330 meV at 68.946 deg
apparent |g| with Rashba, r=1: 35.925
dielectric constant 17.0: screened exchange 0.443 meV
exchange / cyclotron energy 0.153
band gap 240.0 meV: band-edge mass (no confinement) 0.01640 m_e
Fermi energy (nonparabolic) 26.30 meV
|g| if band-edge mass were used 42.69
thermal factor at 1.5 K 0.881, at 77 K 2.0e-18
all assertions hold
```
